# Generalized Norm Conservation and the Pseudo 4s Node of Titanium: a numerical check

```python
# Two-projector norm-conserving s pseudopotential for Ti 3s (i=0) and 4s (i=1).
# Hartree atomic units. Reference: nonrelativistic spherical spin-unpolarized LDA.
# psi_i, eps_i: all-electron radial functions/levels; phi_i: pseudo, = psi_i beyond rc.
# S_ij = int_0^rc psi_i psi_j ; Q_ij = S_ij - int_0^rc phi_i phi_j ;
# chi_i = (eps_i - T - Vloc) phi_i ; B_ij = <phi_i|chi_j> ; D = u'/u at rc.
# Under test: <phi_0|phi_1> = -Q_01; B_01 - B_10 = (eps_0-eps_1) Q_01; Q=0 with a nodeless
# phi_0 forces a node of phi_1 inside rc; H = T+Vloc+chi B^-1 chi has both eps_i; dD/de = -2 S_ii/psi_i(rc)^2;
# level count n(H<e) = n(Hloc<e) + pos(B + chi (Hloc-e)^-1 chi) - pos(B).
import numpy as np
from numpy.polynomial import Polynomial as Poly, Legendre
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh, cho_factor, cho_solve, null_space
from scipy.special import roots_jacobi, eval_legendre
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
Z, rc, P = 22.0, 1.8, 14

def mesh(b):  # Gauss-Lobatto elements: nodes, weights, stiffness matrix
    x = np.concatenate([[-1.0], roots_jacobi(P - 1, 1, 1)[0], [1.0]])
    L = eval_legendre(P, x); w = 2 / (P * (P + 1) * L**2)
    D = L[:, None] / (L[None, :] * (x[:, None] - x[None, :] + np.eye(P + 1)))
    np.fill_diagonal(D, 0); D[0, 0] = -P * (P + 1) / 4; D[P, P] = P * (P + 1) / 4
    n = (len(b) - 1) * P + 1
    r = np.zeros(n); W = np.zeros(n); K = np.zeros((n, n))
    for e in range(len(b) - 1):
        h = b[e + 1] - b[e]; s = slice(e * P, (e + 1) * P + 1)
        r[s] = b[e] + h * (x + 1) / 2; W[s] += w * h / 2
        K[s, s] += (2 / h) * D.T @ (w[:, None] * D)
    return r, W, K

def gauss(b, n):
    x, w = leggauss(n); b = np.asarray(b, float); h = np.diff(b)[:, None] / 2
    return (b[:-1, None] + h * (x + 1)).ravel(), (h * w).ravel()

bA = np.array([0, .05, .12, .22, .36, .55, .8, 1.1, 1.45, rc, 2.3, 3, 4, 5.5, 7.5,
               10, 13, 17, 22, 28, 34, 40.])
rf, Wf, Kf = mesh(bA)
r, w, K = rf[1:-1], Wf[1:-1], Kf[1:-1, 1:-1]
Tm = 0.5 * K / np.sqrt(np.outer(w, w)); Kc = cho_factor(K)

def levels(V, l, n):
    e, c = eigh(Tm + np.diag(V + l * (l + 1) / (2 * r * r)), subset_by_index=[0, n - 1])
    return e, c / np.sqrt(w)[:, None]

assert np.allclose(levels(-Z / r, 0, 4)[0], -Z**2 / (2 * np.arange(1, 5.)**2), rtol=0, atol=1e-7)
assert abs(levels(-Z / r, 2, 1)[0][0] + Z**2 / 18) < 1e-7

occ = {0: [2, 2, 2, 2], 1: [6, 6], 2: [2]}
scr = (Z - 1) * (1 - 1 / (1 + 0.536 * r * Z**(1 / 3) / 0.8853)**2) / r
wt = np.sqrt(w) * r * np.exp(-r / 5); X, F = [], []
for it in range(150):
    V = scr - Z / r; n = np.zeros_like(r); band = 0.0; sol = {}
    for l, f in occ.items():
        sol[l] = levels(V, l, len(f)); n += sol[l][1]**2 @ np.array(f, float)
        band += sol[l][0] @ np.array(f, float)
    vH = cho_solve(Kc, w * n / r) / r + (w @ n) / bA[-1]
    exc, vx = libxc.eval_xc('LDA_X,LDA_C_VWN', n / (4 * np.pi * r * r), spin=0, deriv=1)[:2]
    vxc = np.ravel(vx[0]); res = vH + vxc - scr
    err = w @ (n * abs(res))
    if err < 1e-8: break
    X.append(scr.copy()); F.append(res.copy())
    if it < 8: scr = scr + 0.3 * res
    else:
        dX = np.diff(np.array(X[-8:]), axis=0).T; dF = np.diff(np.array(F[-8:]), axis=0).T
        gam = np.linalg.lstsq(wt[:, None] * dF, wt * res, rcond=1e-12)[0]
        scr = scr - dX @ gam + 0.3 * (res - dF @ gam)
assert err < 1e-8
Tk = band - w @ (n * V); Ene = -Z * w @ (n / r); EH = 0.5 * w @ (n * vH)
virial = 2 * Tk + Ene + EH + 3 * w @ (n * (vxc - exc))
assert abs(virial) < 1e-5
print(f"Z = {Z:.0f}, rc = {rc} bohr, E_tot(LDA) = {Tk+Ene+EH+w@(n*exc):.5f} Ha, virial residue {virial:.1e} Ha")

def pieces(f):
    return [Legendre.fit(rf[e*P:(e+1)*P+1], f[e*P:(e+1)*P+1], P, domain=[bA[e], bA[e+1]])
            for e in range(len(bA) - 1)]
def ev(pc, x):
    x = np.atleast_1d(np.asarray(x, float)); out = np.zeros_like(x)
    idx = np.clip(np.searchsorted(bA, x, 'right') - 1, 0, len(pc) - 1)
    for e in np.unique(idx): out[idx == e] = pc[e](x[idx == e])
    return out
def zeros(f, a, b):
    x = np.linspace(a, b, 4000); y = f(x)
    return [brentq(lambda s: float(f(np.array([s]))[0]), x[k], x[k+1], xtol=1e-13)
            for k in np.where(y[1:] * y[:-1] < 0)[0]]

eps = sol[0][0][2:4]; i3 = np.argmin(abs(r - 3))
psi = [pieces(np.concatenate([[0], u * np.sign(u[i3]), [0]])) for u in sol[0][1][:, 2:4].T]
rV = pieces(np.concatenate([[-Z], r * V, [r[-1] * V[-1]]]))
ic = int(np.argmin(abs(bA - rc)))
Vc = rV[ic](rc) / rc; dVc = rV[ic].deriv()(rc) / rc - Vc / rc
der = []
for i in range(2):
    u0, u1 = psi[i][ic](rc), psi[i][ic].deriv()(rc)
    der.append(np.array([u0, u1, 2*(Vc-eps[i])*u0, 2*dVc*u0 + 2*(Vc-eps[i])*u1]))
nodes = [zeros(lambda x: ev(p_, x), 0.002, 6.0) for p_ in psi]
assert len(nodes[0]) == 2 and len(nodes[1]) == 3 and nodes[1][-1] < rc
for i, nm in enumerate(['3s', '4s']):
    print(f"eps_{nm} = {eps[i]:.7f} Ha = {eps[i]*EV:.4f} eV; nodes (bohr):", np.round(nodes[i], 4))
    print(f"psi_{nm} and 3 derivatives at rc (a.u.):", np.round(der[i], 6))
print(f"V(rc) = {Vc:.6f} Ha, V'(rc) = {dVc:.6f} Ha/bohr")
xi, wi = gauss(bA[:ic+1], 20); xo, wo = gauss(bA[ic:], 20)
pin = np.array([ev(p_, xi) for p_ in psi]); pout = np.array([ev(p_, xo) for p_ in psi])
S = (pin * wi) @ pin.T; tail = wo @ (pout[0] * pout[1])
Wr = der[0][0] * der[1][1] - der[1][0] * der[0][1]
assert abs(S[0, 1] + tail) < 1e-8 and S[0, 1] < 0
assert abs(S[0, 1] - Wr / (2 * (eps[0] - eps[1]))) < 1e-7
print(f"S_33 = {S[0,0]:.7f}, S_44 = {S[1,1]:.7f}, S_34 = {S[0,1]:.7f}")
print(f"tail overlap = {tail:.7f}, W(rc) = {Wr:.7f} /bohr^2, W/2(e3-e4) = {Wr/(2*(eps[0]-eps[1])):.7f}")

t = Poly([0, 0, 1 / rc**2]); bump = (1 - t)**4
def match(d):  # even polynomial with the given value and derivatives at rc
    m = len(d); M = np.array([[(t**k).deriv(j)(rc) for k in range(m)] for j in range(m)])
    c = np.linalg.solve(M, d)
    return sum(((t**k) * float(c[k]) for k in range(m)), Poly([0.0])), c
xg, wg = gauss([0, rc], 120); sw = np.sqrt(wg)
def nodeless(i):
    a1, a2, a3 = der[i][1:] / der[i][0]
    p0, c = match([np.log(der[i][0] / rc), a1 - 1/rc, a2 - a1**2 + 1/rc**2,
                   a3 - 3*a1*a2 + 2*a1**3 - 2/rc**3])
    tau = brentq(lambda s: wg @ (xg**2 * np.exp(2*(p0(xg) + s*bump(xg)))) - S[i, i],
                 -2000, 100, xtol=1e-14, rtol=1e-14, maxiter=1000)
    return p0 + bump * tau, c, tau
def expform(p, x):
    e, p1, p2 = np.exp(p(x)), p.deriv()(x), p.deriv(2)(x)
    return x * e, e * (1 + x * p1), e * (x * (p2 + p1**2) + 2 * p1)
p3, c3, tau3 = nodeless(0); p4bad, _, tau4 = nodeless(1)
print("p_3s cubic coefficients in t:", np.round(c3, 5), f"tau = {tau3:.5f}")
def times(g, x):
    f, f1, f2 = expform(p3, x); g0, g1, g2 = g(x), g.deriv()(x), g.deriv(2)(x)
    return f * g0, f1 * g0 + f * g1, f2 * g0 + 2 * f1 * g1 + f * g2
a, b = der
g0 = b[0]/a[0]; g1 = (b[1] - g0*a[1])/a[0]; g2 = (b[2] - 2*g1*a[1] - g0*a[2])/a[0]
g3 = (b[3] - 3*g2*a[1] - 3*g1*a[2] - g0*a[3])/a[0]
gm, cg = match([g0, g1, g2, g3])
f3 = sw * expform(p3, xg)[0]; base, dbase = [sw * y for y in times(gm, xg)[:2]]
nmins, g = [], None
for Kf_ in range(2, 9):
    tb = [times(bump * t**k, xg) for k in range(Kf_)]
    Qm, Rm = np.linalg.qr(np.array([sw * y[0] for y in tb]).T)
    Qd = np.array([sw * y[1] for y in tb]).T @ np.linalg.inv(Rm)
    av, cv = Qm.T @ f3, Qm.T @ base
    dp = S[0, 1] - f3 @ base + av @ cv
    nmins.append(base @ base - cv @ cv + dp**2 / (av @ av))
    if g is None and nmins[-1] < S[1, 1]:
        rho = np.sqrt(S[1, 1] - nmins[-1]); z0 = av * dp / (av @ av) - cv
        N = null_space(av[None, :]); G = Qd @ N
        lam, U = np.linalg.eigh(G.T @ G); bb = U.T @ G.T @ (dbase + Qd @ z0)
        mu = brentq(lambda s: np.linalg.norm(bb / (lam - s)) - rho,
                    lam[0] - 2*np.linalg.norm(bb)/rho, lam[0] - abs(bb[0])/(2*rho), xtol=1e-14)
        yv = -bb / (lam - mu); yv *= rho / np.linalg.norm(yv)
        yk = np.linalg.solve(Rm, z0 + N @ U @ yv); Kuse = Kf_
        g = gm + bump * sum(((t**k) * float(yk[k]) for k in range(Kf_)), Poly([0.0]))
assert g is not None and np.all(np.diff(nmins) <= 1e-10) and nmins[-1] >= S[0,1]**2/S[0,0]
print("N_min(K=2..8):", np.round(nmins, 5), f"bound S34^2/S33 = {S[0,1]**2/S[0,0]:.5f}")
print("g cubic coefficients in t:", np.round(cg, 5))
print(f"K = {Kuse}, sphere radius = {rho:.5f}, y_k:", np.round(yk, 5), f"g(0) = {g(0.0):.5f}")

def pair(good, x):  # phi_i on any points, phi_i'' valid inside rc
    xc = np.minimum(x, rc); A = expform(p3, xc)
    C = times(g, xc) if good else expform(p4bad, xc)
    ph = np.array([np.where(x < rc, y[0], ev(p_, x)) for y, p_ in zip((A, C), psi)])
    return ph, np.array([A[2], C[2]])
def make_vloc(V0):
    lin = match([Vc, dVc])[0]; pv = lin + (1 - t)**2 * float(V0 - lin(0.0))
    return lambda x: np.where(x < rc, pv(np.minimum(x, rc)), ev(rV, x) / np.maximum(x, rc))
def chi(good, vl, x):
    ph, d2 = pair(good, x)
    return np.where(x < rc, (eps[:, None] - vl(x)) * ph + 0.5 * d2, 0.0)
def Bmat(good, vl): return (pair(good, xg)[0] * wg) @ chi(good, vl, xg).T

xq, wq = gauss(np.linspace(0, 30, 101), 16)  # separate all-space quadrature
pq = pair(True, xq)[0]; ov = (pq * wq) @ pq.T
assert np.allclose(ov, np.eye(2), atol=1e-7)
n4 = zeros(g, 1e-3, rc); assert len(n4) >= 1
xa, wa = gauss([0, n4[-1]], 60); xb, wb = gauss([n4[-1], rc], 60)
Ia, Ib = wa @ pair(True, xa)[0].prod(0), wb @ pair(True, xb)[0].prod(0)
print(f"<phi3|phi4> = {ov[0,1]:.1e}; pseudo 4s nodes (bohr):", np.round(n4, 5))
print(f"phi3*phi4 integrals: below node {Ia:.6f}, node..rc {Ib:.6f}, beyond rc {tail:.6f}")

bP = np.array([0, .45, .9, 1.35, rc, 2.4, 3.2, 4.5, 6, 8, 11, 15, 20, 26, 33, 40.])
rp, wp, Kp = mesh(bP); rp, wp, Kp = rp[1:-1], wp[1:-1], Kp[1:-1, 1:-1]
Tp = 0.5 * Kp / np.sqrt(np.outer(wp, wp))
dist = lambda E: np.array([np.min(abs(E - e)) for e in eps])
pos = lambda M: int(np.sum(np.linalg.eigvalsh(0.5 * (M + M.T)) > 0))
ecut = eps[1] + 0.005; count = {}; shallow = False
print(f"scan: V0 (Ha), lowest Hloc level (Ha), n_loc, eig B (Ha), levels below {ecut:.4f} Ha")
for V0 in (-100, -10, -5, 0, 5, 20, 100):
    vl = make_vloc(V0); B = Bmat(True, vl)
    assert abs(B[0, 1] - B[1, 0]) < 1e-6
    B = 0.5 * (B + B.T); Hl = Tp + np.diag(vl(rp)); Xc = (chi(True, vl, rp) * np.sqrt(wp)).T
    El = np.linalg.eigvalsh(Hl); E = np.linalg.eigvalsh(Hl + Xc @ np.linalg.solve(B, Xc.T))
    assert dist(E).max() < 1e-6
    nl = int(np.sum(El < ecut)); count[V0] = int(np.sum(E < ecut))
    assert count[V0] == nl + pos(B + Xc.T @ np.linalg.solve(Hl - ecut*np.eye(len(rp)), Xc)) - pos(B)
    if El[0] > eps[1]:
        shallow = True; assert pos(B) == 0 and np.sum(E < eps[1] + 1e-6) == 2
    print(f"  {V0:5d} {El[0]:10.4f} {nl:2d} ", np.round(np.linalg.eigvalsh(B), 4), count[V0])
assert shallow and max(count.values()) > 2
V0 = [v for v in (0, 5, 20, 100) if count[v] == 2][0]
vl = make_vloc(V0); Braw = Bmat(True, vl); B = 0.5 * (Braw + Braw.T)
print(f"chosen Vloc(0) = {V0} Ha; B33, B34, B43, B44 (Ha):", np.round(Braw.ravel(), 6))
Hl = Tp + np.diag(vl(rp)); Xc = (chi(True, vl, rp) * np.sqrt(wp)).T
E, Cv = np.linalg.eigh(Hl + Xc @ np.linalg.solve(B, Xc.T))
assert np.allclose(E[:2], eps, rtol=0, atol=1e-6)
assert np.allclose(abs((pair(True, rp)[0] * np.sqrt(wp)) @ Cv[:, :2]), np.eye(2), atol=1e-5)
print(f"element mesh: E0 = {E[0]:.7f} Ha = {E[0]*EV:.4f} eV, E1 = {E[1]:.7f} Ha = {E[1]*EV:.4f} eV")
print(f"  errors {E[0]-eps[0]:.1e}, {E[1]-eps[1]:.1e} Ha")
prev = np.array([np.inf, np.inf]); cq, vq = chi(True, vl, xq), vl(xq)
for qmax in (5, 10, 30):
    q = np.pi * np.arange(1, int(qmax * 30 / np.pi) + 1) / 30
    sb = np.sqrt(2 / 30) * np.sin(np.outer(q, xq)); Y = (sb * wq) @ cq.T
    d = np.linalg.eigvalsh(np.diag(q*q/2) + (sb*wq*vq) @ sb.T + Y @ np.linalg.solve(B, Y.T))[:2] - eps
    assert np.all(d > -1e-6) and np.all(d <= prev + 1e-9); prev = d
    print(f"sine basis qmax = {qmax}/bohr ({len(q)} functions): errors {d[0]:.2e}, {d[1]:.2e} Ha")
assert prev.max() < 1e-5

def logder(bounds, pseudo, e):  # R-matrix on [0, rc]
    x, W, Km = mesh(bounds); x, W, Km = x[1:], W[1:], Km[1:, 1:]
    if pseudo:
        Y = (chi(True, vl, x) * W).T
        A = Km / 2 + np.diag(W * (vl(x) - e)) + Y @ np.linalg.solve(B, Y.T)
    else: A = Km / 2 + np.diag(W * (ev(rV, x) / x - e))
    rhs = np.zeros(len(x)); rhs[-1] = 0.5
    return 1 / np.linalg.solve(A, rhs)[-1]
DA = lambda e: logder(bA[:ic+1], False, e); DP = lambda e: logder(bP[:5], True, e)
h = 1e-4
for i, nm in enumerate(['3s', '4s']):
    e = eps[i]; sA, sP = (DA(e+h)-DA(e-h))/(2*h), (DP(e+h)-DP(e-h))/(2*h)
    sf = -2 * S[i, i] / der[i][0]**2
    assert abs(DA(e) - DP(e)) < 1e-4 and abs(sA/sf - 1) < 1e-4 and abs(sP/sf - 1) < 1e-4
    print(f"{nm}: D AE {DA(e):.5f}, PS {DP(e):.5f} /bohr; slope AE {sA:.4f}, PS {sP:.4f}, formula {sf:.4f} /(bohr Ha)")
for e in (-1.0, -0.5, 0.25):
    print(f"D at {e} Ha: AE {DA(e):.4f}, PS {DP(e):.4f} /bohr")

# Counterexample: nodeless 4s with only the diagonal norm conserved
pb = pair(False, xg)[0]; Q01 = S[0, 1] - wg @ (pb[0] * pb[1])
ovb = wq @ pair(False, xq)[0].prod(0); Bb = Bmat(False, vl)
assert abs(ovb + Q01) < 1e-7 and abs(Q01) > 1e-2
assert abs(Bb[0, 1] - Bb[1, 0] - (eps[0] - eps[1]) * Q01) < 1e-6
Xb = (chi(False, vl, rp) * np.sqrt(wp)).T
Es = np.linalg.eigvalsh(Hl + Xb @ np.linalg.solve(0.5 * (Bb + Bb.T), Xb.T))
En = np.linalg.eigvals(Hl + Xb @ np.linalg.solve(Bb.T, Xb.T))
assert dist(Es).max() > 1e-3 and dist(En).max() < 1e-5
print(f"nodeless 4s: tau = {tau4:.4f}, Q34 = {Q01:.6f}, <phi3|phi4> = {ovb:.6f}")
print(f"  B34 = {Bb[0,1]:.6f}, B43 = {Bb[1,0]:.6f}, difference {Bb[0,1]-Bb[1,0]:.6f}, (e3-e4)Q34 = {(eps[0]-eps[1])*Q01:.6f} Ha")
print("  symmetrized B, three lowest levels (Ha):", np.round(Es[:3], 5))
print(f"  non-Hermitian operator: distance to eps_3s, eps_4s = {dist(En)[0]:.1e}, {dist(En)[1]:.1e} Ha")
print("OK")
```

Output:

```
Z = 22, rc = 1.8 bohr, E_tot(LDA) = -847.27722 Ha, virial residue -2.6e-09 Ha
eps_3s = -2.2580065 Ha = -61.4435 eV; nodes (bohr): [0.0926 0.4044]
psi_3s and 3 derivatives at rc (a.u.): [ 0.370813 -0.63251   0.893745 -0.546184]
eps_4s = -0.1671063 Ha = -4.5472 eV; nodes (bohr): [0.0923 0.3938 1.254 ]
psi_4s and 3 derivatives at rc (a.u.): [ 0.35422   0.496838 -0.627526  0.054356]
V(rc) = -1.052890 Ha, V'(rc) = 1.319147 Ha/bohr
S_33 = 0.9617652, S_44 = 0.0596092, S_34 = -0.0976330
tail overlap = 0.0976330, W(rc) = 0.4082818 /bohr^2, W/2(e3-e4) = -0.0976330
p_3s cubic coefficients in t: [ 1.03075 -3.32989  0.86316 -0.14386] tau = -0.46137
N_min(K=2..8): [0.05575 0.04935 0.04276 0.0371  0.03254 0.02891 0.02602] bound S34^2/S33 = 0.00991
g cubic coefficients in t: [-0.38677  0.49794  0.35784  0.48624]
K = 2, sphere radius = 0.06213, y_k: [0.08681 0.14724] g(0) = -0.29996
<phi3|phi4> = -1.5e-15; pseudo 4s nodes (bohr): [1.2471]
phi3*phi4 integrals: below node -0.150656, node..rc 0.053023, beyond rc 0.097633
scan: V0 (Ha), lowest Hloc level (Ha), n_loc, eig B (Ha), levels below -0.1621 Ha
   -100   -83.7708  6  [ 0.526  49.7567] 5
    -10    -5.4996  2  [0.0385 2.5954] 2
     -5    -2.2561  2  [-0.0539  0.0405] 2
      0    -0.5141  1  [-2.6463 -0.0142] 2
      5    -0.2710  1  [-5.2661 -0.0416] 2
     20    -0.1787  1  [-13.1262  -0.1229] 2
    100    -0.1295  0  [-55.0479  -0.5558] 2
chosen Vloc(0) = 0 Ha; B33, B34, B43, B44 (Ha): [-2.557531  0.475206  0.475206 -0.102938]
element mesh: E0 = -2.2580065 Ha = -61.4435 eV, E1 = -0.1671063 Ha = -4.5472 eV
  errors -8.5e-13, -1.5e-10 Ha
sine basis qmax = 5/bohr (47 functions): errors 2.03e-03, 5.17e-04 Ha
sine basis qmax = 10/bohr (95 functions): errors 1.06e-07, 1.43e-07 Ha
sine basis qmax = 30/bohr (286 functions): errors 4.59e-11, -1.27e-10 Ha
3s: D AE -1.70574, PS -1.70574 /bohr; slope AE -13.9891, PS -13.9891, formula -13.9891 /(bohr Ha)
4s: D AE 1.40262, PS 1.40262 /bohr; slope AE -0.9502, PS -0.9502, formula -0.9502 /(bohr Ha)
D at -1.0 Ha: AE 2.3550, PS 2.3549 /bohr
D at -0.5 Ha: AE 1.7327, PS 1.7327 /bohr
D at 0.25 Ha: AE 1.0142, PS 1.0142 /bohr
nodeless 4s: tau = 6.3680, Q34 = -0.297656, <phi3|phi4> = 0.297656
  B34 = 0.143605, B43 = -0.478765, difference 0.622370, (e3-e4)Q34 = 0.622370 Ha
  symmetrized B, three lowest levels (Ha): [-46.85198  -1.32032  -0.13829]
  non-Hermitian operator: distance to eps_3s, eps_4s = 5.7e-13, 1.6e-10 Ha
OK
```
